**Negative slope and positive power in an electrothermal switch**

The program treats a switch with core voltage $v$, current $I$, core temperature $T$ and series resistance $R_s$, so that the total voltage is $V=v+R_sI$. With $R=v/I$, $m=\partial\ln I/\partial\ln v$ at fixed $T$ and $\beta=(T-T_a)\,\partial\ln I/\partial T$ at fixed $v$, the static slope is $r=R_s+R(1-\beta)/(m+\beta)$. The program asserts that this formula agrees with finite differences of the solved characteristic at five temperatures, and that power rises with current along the computed curve. It also compares the impedance formula with time-domain driving at three frequencies, and the stability limits with a numerical Jacobian on both sides of each limit. For the nonlinear oscillator it asserts that supply energy equals load heat plus energy absorbed by the switch. At the 450 K bias point the output shows a slope of −1.69 kΩ together with an absorbed power of 79.5 µW. In oscillation the switch delivers 3.2 µW of ac power while absorbing 79.5 µW of dc power, a net absorption of 76.3 µW. With supply and load disconnected, the capacitor voltage only falls over the computed 100 ns.

## Verification by program

```python
# RESULT UNDER TEST: an electrothermal switch can have a negative slope dV/dI
# and deliver ac power, while its total electrical input power stays positive.
# Core law:  I = G0 v exp(-(EA - B sqrt(v))/(k T)),  total voltage V = v + RS I
# Heat:      CTH dT/dt = v I - (T - TA)/RTH
# R = v/I;  m = dlnI/dlnv at fixed T;  beta = (T-TA) dlnI/dT at fixed v
# Slope:     r = RS + R (1-beta)/(m+beta)
# Circuit: supply VS through load RL; capacitor CP in parallel with the switch.
# Consistent units: V, mA, kOhm, mS, mW, ns, pF, pJ, K.
# Device parameters are round, rough typical values for a NbO2 crosspoint.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jnp_zeros

KB = const.k / const.e            # eV/K
THICK, RADIUS = 40e-9, 30e-9      # m
AREA = math.pi * RADIUS**2
EPS_R = 20.0                      # effective permittivity for emission
KAPPA = 2.0                       # W/(m K), film thermal conductivity
EA, G0, TA = 0.30, 30.0, 300.0    # eV, mS, K
RTH, CTH = 2000.0, 5e-4           # K/mW, pJ/K
RS, RL, CP = 0.6, 10.0, 0.75      # kOhm, kOhm, pF
TAU = RTH * CTH                   # ns
B = math.sqrt(const.e / (math.pi * const.epsilon_0 * EPS_R * THICK))
T_BIAS = 450.0


def core_current(v, T):
    return G0 * v * math.exp(-(EA - B * math.sqrt(v)) / (KB * T))


def field_exponent(v, T):
    return 1 + B * math.sqrt(v) / (2 * KB * T)


def thermal_gain(v, T):
    return (T - TA) * (EA - B * math.sqrt(v)) / (KB * T**2)


def core_from_total(V, T):
    """Core voltage at given total voltage; Newton on a convex function."""
    v = V
    for _ in range(60):
        i = core_current(v, T)
        step = (v + RS*i - V) / (1 + RS*i*field_exponent(v, T)/v)
        v -= step
        if abs(step) < 1e-13 * V:
            break
    return v


def core_from_current(i_set, T):
    """Core voltage at given current; Newton on a convex function."""
    v = i_set / (G0 * math.exp(-EA / (KB * T)))
    for _ in range(60):
        i = core_current(v, T)
        step = (i - i_set) / (i * field_exponent(v, T) / v)
        v -= step
        if abs(step) < 1e-13 * v:
            break
    return v


def static_point(T):
    """Steady core voltage, current and total voltage at temperature T."""
    heat = (T - TA) / RTH
    v = brentq(lambda x: x * core_current(x, T) - heat, 1e-9, 20.0,
               xtol=1e-15, rtol=1e-14)
    i = core_current(v, T)
    return v, i, v + RS * i


def static_voltage(i_set):
    T = brentq(lambda x: static_point(x)[1] - i_set, 301.0, 1000.0,
               xtol=1e-12, rtol=1e-14)
    return static_point(T)[2]


def slope_formula(T):
    v, i, _ = static_point(T)
    m, beta = field_exponent(v, T), thermal_gain(v, T)
    return RS + v / i * (1 - beta) / (m + beta)


# --- static characteristic: slope, turning points, growth of power
for T in (320.0, 400.0, 450.0, 600.0, 900.0):
    lo, hi = static_point(T - 0.01), static_point(T + 0.01)
    numeric = (hi[2] - lo[2]) / (hi[1] - lo[1])
    v, i, _ = static_point(T)
    assert abs(numeric - slope_formula(T)) < 1e-5 * v / i
peak = minimize_scalar(lambda T: -static_point(T)[2], bounds=(305, 450),
                       method="bounded", options={"xatol": 1e-6})
valley = minimize_scalar(lambda T: static_point(T)[2], bounds=(450, 1000),
                         method="bounded", options={"xatol": 1e-6})
T_PEAK, T_VALLEY = peak.x, valley.x
for T in (T_PEAK, T_VALLEY):
    v, i, _ = static_point(T)
    assert abs(slope_formula(T)) < 1e-3 * v / i
assert slope_formula(T_BIAS) < 0 < slope_formula(T_VALLEY + 50)
curve_T = np.linspace(302, 1000, 300)
curve = np.array([static_point(T) for T in curve_T])
assert np.all(np.diff(curve[:, 1]) > 0)
assert np.all(np.diff(curve[:, 0] * curve[:, 1]) > 0)
assert np.all(np.diff(curve[:, 2] * curve[:, 1]) > 0)

# --- bias point and a finite step along the negative segment
v0, i0, V0 = static_point(T_BIAS)
R0 = v0 / i0
m0, beta0 = field_exponent(v0, T_BIAS), thermal_gain(v0, T_BIAS)
r0 = slope_formula(T_BIAS)
i_step = i0 + 0.005
V_step = static_voltage(i_step)
assert V_step < V0 and V_step * i_step > V0 * i0

# --- slow ripple: averages over the characteristic against derivatives
ripple = 0.002
angles = 2 * np.pi * np.arange(32) / 32
i_wave = i0 + ripple * np.cos(angles)
V_wave = np.array([static_voltage(x) for x in i_wave])
ac_part = np.mean((V_wave - V_wave.mean()) * (i_wave - i0))
dc_part = i0 * (V_wave.mean() - V0)
total_part = np.mean(V_wave * i_wave) - V0 * i0
h = 0.0005
V_up, V_dn = static_voltage(i0 + h), static_voltage(i0 - h)
curv_V = (V_up - 2 * V0 + V_dn) / h**2
curv_P = (V_up*(i0 + h) - 2*V0*i0 + V_dn*(i0 - h)) / h**2
scale = abs(r0) * ripple**2
assert abs(ac_part - r0 * ripple**2 / 2) < 0.01 * scale
assert abs(dc_part - i0 * curv_V * ripple**2 / 4) < 0.01 * scale
assert abs(total_part - curv_P * ripple**2 / 4) < 0.01 * scale


# --- impedance: formula against a driven nonlinear heat equation
def impedance_formula(w):
    x = 1j * w * TAU
    return RS + R0 * (1 - beta0 + x) / (m0 + beta0 + m0 * x)


def impedance_driven(w):
    amp, period = 1e-3 * i0, 2 * math.pi / w

    def heat_rate(t, y):
        i = i0 + amp * math.cos(w * t)
        v = core_from_current(i, y[0])
        return [(v * i - (y[0] - TA) / RTH) / CTH]
    start = math.ceil(30 * TAU / period) * period
    times = start + period * np.arange(64) / 64
    sol = solve_ivp(heat_rate, (0, start + period), [T_BIAS],
                    method="DOP853", t_eval=times, rtol=1e-10, atol=1e-10,
                    max_step=period / 10)
    V = []
    for t, T in zip(times, sol.y[0]):
        i = i0 + amp * math.cos(w * t)
        V.append(core_from_current(i, T) + RS * i)
    return 2 * np.mean(np.array(V) * np.exp(-1j * w * times)) / amp


w_max = (m0 + beta0) / TAU * math.sqrt(-r0 / (m0 * (m0 * RS + R0)))
for w in (0.05, w_max, 10.0):
    assert abs(impedance_driven(w) - impedance_formula(w)) < 1e-4 * R0
Z_at_limit = impedance_driven(w_max)
Z_fast = impedance_driven(10.0)
assert abs(Z_at_limit.real) < 1e-4 * R0 and Z_fast.real > 0

# --- circuit: stability of the bias point
VS = V0 + RL * i0


def circuit_rate(V, T, load, cap):
    v = core_from_total(V, T)
    i = core_current(v, T)
    return np.array([((VS - V) / load - i) / cap,
                     (v * i - (T - TA) / RTH) / CTH])


def jacobian(load, cap):
    # VS enters only as a constant, so it does not affect the derivatives
    dV, dT = 1e-5, 1e-3
    col_V = (circuit_rate(V0 + dV, T_BIAS, load, cap)
             - circuit_rate(V0 - dV, T_BIAS, load, cap)) / (2 * dV)
    col_T = (circuit_rate(V0, T_BIAS + dT, load, cap)
             - circuit_rate(V0, T_BIAS - dT, load, cap)) / (2 * dT)
    return np.column_stack([col_V, col_T])


cap_crit = TAU*(m0*RS + R0 + m0*RL) / (RL*(m0 + beta0)*abs(r0))
assert np.linalg.eigvals(jacobian(RL, 0.98 * cap_crit)).real.max() < 0
assert np.linalg.eigvals(jacobian(RL, 1.02 * cap_crit)).real.max() > 0
assert np.linalg.det(jacobian(0.98 * abs(r0), CP)) < 0
assert np.linalg.det(jacobian(1.02 * abs(r0), CP)) > 0
assert CP > cap_crit and RL > abs(r0)


# --- sustained oscillation and its energy account over one period
def section(t, y):
    return y[1] - T_BIAS


section.direction = 1
settle = solve_ivp(lambda t, y: circuit_rate(y[0], y[1], RL, CP),
                   (0, 1000), [1.02 * V0, T_BIAS], method="DOP853",
                   events=section, rtol=1e-9, atol=1e-11)
crossings = settle.t_events[0]
period = crossings[-1] - crossings[-2]
start_state = settle.y_events[0][-1]


def account_rate(t, y):
    V, T = y[0], y[1]
    v = core_from_total(V, T)
    i = core_current(v, T)
    i_load = (VS - V) / RL
    return [(i_load - i) / CP, (v * i - (T - TA) / RTH) / CTH,
            VS * i_load, RL * i_load**2, V * i, V, i, V * V,
            (T - TA) / RTH, RS * i * i]


cycle = solve_ivp(account_rate, (0, period), list(start_state) + [0.0] * 8,
                  method="DOP853", rtol=1e-10, atol=1e-12,
                  t_eval=np.linspace(0, period, 1000))
end = cycle.y[:, -1]
assert np.allclose(end[:2], start_state, rtol=1e-5)
E_supply, E_load, E_switch = end[2:5]
V_mean, i_mean, V2_mean = end[5:8] / period
E_core_out, E_series = end[8:10]
P_total = E_switch / period
P_dc = V_mean * i_mean
P_ac = P_total - P_dc
V_swing = cycle.y[0].max() - cycle.y[0].min()
T_max, T_min = cycle.y[1].max(), cycle.y[1].min()
assert V_swing > 0.01
assert abs(E_supply - E_load - E_switch) < 1e-5 * E_supply
assert abs(E_switch - E_core_out - E_series) < 1e-5 * E_switch
assert abs(P_ac + (V2_mean - V_mean**2) / RL) < 1e-5 * P_total
assert P_ac < 0 < P_total
assert T_max < 1000


# --- supply disconnected: the capacitor can only run down
def free_rate(t, y):
    v = core_from_total(y[0], y[1])
    i = core_current(v, y[1])
    return [-i / CP, (v * i - (y[1] - TA) / RTH) / CTH, y[0] * i]


free = solve_ivp(free_rate, (0, 100), [V0, T_BIAS, 0.0], method="DOP853",
                 rtol=1e-10, atol=1e-12, t_eval=np.linspace(0, 100, 400))
E_lost = CP * (V0**2 - free.y[0, -1]**2) / 2
assert np.all(np.diff(free.y[0]) < 0)
assert abs(E_lost - free.y[2, -1]) < 1e-6 * E_lost

# --- size of neglected effects at the bias point
heat0 = v0 * i0 * 1e-3                                   # W
film_drop = heat0 * THICK / (8 * KAPPA * AREA)           # centre minus face
depth = (np.arange(400) + 0.5) / 400 - 0.5
profile = T_BIAS + film_drop * (1 / 3 - 4 * depth**2)    # mean is T_BIAS
barrier = EA - B * math.sqrt(v0)
res_ratio = np.mean(np.exp(barrier / (KB * profile))) \
    * math.exp(-barrier / (KB * T_BIAS))
# A lateral mode without net current grows if beta - 1 > (q * length)^2
length2 = KAPPA * THICK * AREA * RTH * 1e3               # m^2
lateral_loss = (jnp_zeros(1, 1)[0] / RADIUS)**2 * length2
gain_max = max(thermal_gain(c[0], T) for c, T in zip(curve, curve_T))
own_cap = const.epsilon_0 * EPS_R * AREA / THICK * 1e15  # fF
seebeck = 0.1 * (T_BIAS - TA)                            # mV at 0.1 mV/K; activated carriers can give nearly 1 mV/K

# --- printed numbers
print(f"thickness {THICK*1e9:.0f} nm, radius {RADIUS*1e9:.0f} nm")
print(f"activation energy {EA:.2f} eV, prefactor G0 {G0:.0f} mS")
print(f"effective permittivity {EPS_R:.0f}, ambient {TA:.0f} K")
print(f"barrier lowering coefficient b {B:.4f} eV/V^0.5")
print(f"thermal resistance {RTH:.0f} K/mW")
print(f"heat capacity {CTH*1e3:.2f} fJ/K, thermal time {TAU:.2f} ns")
print(f"series resistance {RS:.2f} kOhm")
for name, T in (("threshold", T_PEAK), ("valley", T_VALLEY)):
    v, i, V = static_point(T)
    print(f"{name}: T {T:.1f} K, V {V:.4f} V, I {i*1e3:.2f} uA")
    print(f"{name}: total power {V*i*1e3:.2f} uW")
print(f"bias: T {T_BIAS:.0f} K, V {V0:.4f} V, I {i0*1e3:.3f} uA")
print(f"bias: core voltage {v0:.4f} V, core R {R0:.3f} kOhm")
print(f"bias: m {m0:.4f}, beta {beta0:.4f}")
print(f"bias: V/I {V0/i0:.3f} kOhm, slope dV/dI {r0:.4f} kOhm")
print(f"bias: core heat {v0*i0*1e3:.2f} uW, total {V0*i0*1e3:.2f} uW")
print(f"current step {(i_step-i0)*1e3:.2f} uA")
print(f"voltage change {(V_step-V0)*1e3:.3f} mV")
print(f"product dV*dI {(V_step-V0)*(i_step-i0)*1e6:.2f} nW")
print(f"true power change {(V_step*i_step-V0*i0)*1e6:.1f} nW")
print(f"ripple amplitude {ripple*1e3:.1f} uA")
print(f"ripple: ac part of power {ac_part*1e6:.3f} nW")
print(f"ripple: change of dc part {dc_part*1e6:.3f} nW")
print(f"ripple: change of total power {total_part*1e6:.3f} nW")
print(f"bias: Re Z negative below {w_max/(2*math.pi)*1e3:.1f} MHz")
print(f"Re Z at {10/(2*math.pi):.2f} GHz: {Z_fast.real:.3f} kOhm")
print(f"load {RL:.1f} kOhm, supply {VS:.4f} V")
print(f"critical capacitance {cap_crit:.4f} pF, used {CP:.2f} pF")
print(f"oscillation period {period:.3f} ns")
print(f"V from {cycle.y[0].min():.4f} to {cycle.y[0].max():.4f} V")
print(f"core T from {T_min:.1f} to {T_max:.1f} K")
print(f"per cycle: supply energy {E_supply*1e3:.2f} fJ")
print(f"per cycle: load heat {E_load*1e3:.2f} fJ")
print(f"per cycle: energy into switch {E_switch*1e3:.2f} fJ")
print(f"per cycle: heat leaving core {E_core_out*1e3:.2f} fJ")
print(f"per cycle: heat in series part {E_series*1e3:.2f} fJ")
print(f"switch: dc power {P_dc*1e3:.3f} uW")
print(f"switch: ac power {P_ac*1e3:.3f} uW")
print(f"switch: total mean power {P_total*1e3:.3f} uW")
print(f"no supply: V after 100 ns {free.y[0,-1]:.4f} V")
print(f"no supply: capacitor energy lost {E_lost*1e3:.2f} fJ")
print(f"mean field in core {v0/THICK*1e-8:.3f} MV/cm")
print(f"barrier lowering at bias {B*math.sqrt(v0):.4f} eV")
print(f"film conductivity {KAPPA:.1f} W/(m K)")
print(f"temperature drop inside evenly heated film {film_drop:.1f} K")
print(f"film resistance ratio from that drop {res_ratio:.3f}")
print(f"filament: largest beta-1 {gain_max-1:.3f}")
print(f"filament: lateral loss term {lateral_loss:.3f}")
print(f"series heat / core heat at bias {RS*i0/v0:.4f}")
print(f"one-sided Seebeck voltage at 0.1 mV/K {seebeck:.1f} mV")
print(f"own capacitance of switch {own_cap:.4f} fF")
print("finished without a failed check")
```

Output:

```
thickness 40 nm, radius 30 nm
activation energy 0.30 eV, prefactor G0 30 mS
effective permittivity 20, ambient 300 K
barrier lowering coefficient b 0.0849 eV/V^0.5
thermal resistance 2000 K/mW
heat capacity 0.50 fJ/K, thermal time 1.00 ns
series resistance 0.60 kOhm
threshold: T 352.6 K, V 1.0278 V, I 25.96 uA
threshold: total power 26.69 uW
valley: T 679.5 K, V 0.7833 V, I 321.34 uA
valley: total power 251.72 uW
bias: T 450 K, V 0.9170 V, I 86.710 uA
bias: core voltage 0.8650 V, core R 9.975 kOhm
bias: m 2.0175, beta 1.9004
bias: V/I 10.575 kOhm, slope dV/dI -1.6926 kOhm
bias: core heat 75.00 uW, total 79.51 uW
current step 5.00 uA
voltage change -8.250 mV
product dV*dI -41.25 nW
true power change 3828.3 nW
ripple amplitude 2.0 uA
ripple: ac part of power -3.385 nW
ripple: change of dc part 1.488 nW
ripple: change of total power -1.897 nW
bias: Re Z negative below 170.8 MHz
Re Z at 1.59 GHz: 5.281 kOhm
load 10.0 kOhm, supply 1.7841 V
critical capacitance 0.4729 pF, used 0.75 pF
oscillation period 10.882 ns
V from 0.6400 to 1.1552 V
core T from 337.5 to 654.6 K
per cycle: supply energy 1675.24 fJ
per cycle: load heat 845.24 fJ
per cycle: energy into switch 829.99 fJ
per cycle: heat leaving core 727.21 fJ
per cycle: heat in series part 102.78 fJ
switch: dc power 79.488 uW
switch: ac power -3.218 uW
switch: total mean power 76.270 uW
no supply: V after 100 ns 0.4660 V
no supply: capacitor energy lost 233.90 fJ
mean field in core 0.216 MV/cm
barrier lowering at bias 0.0789 eV
film conductivity 2.0 W/(m K)
temperature drop inside evenly heated film 66.3 K
film resistance ratio from that drop 1.048
filament: largest beta-1 1.245
filament: lateral loss term 1.704
series heat / core heat at bias 0.0601
one-sided Seebeck voltage at 0.1 mV/K 15.0 mV
own capacitance of switch 0.0125 fF
finished without a failed check
```
